# Elastic constants of a Si/Ge (001) superlattice from interface continuity: a numerical check

```python
# Result under test: a (001) stack of cubic Si and Ge layers has effective constants
#   C33 = 1/<1/c11>, C44 = 1/<1/c44>, C66 = <c44>, C13 = C33 <c12/c11>,
#   C11 = <c11-c12^2/c11> + C33 <c12/c11>^2,
#   C12 = <c12-c12^2/c11> + C33 <c12/c11>^2.
# < > is the thickness average; z is the layer normal; Voigt order is
# 11,22,33,23,13,12 with engineering shear strains. Stiffnesses are in GPa.
# Material inputs are rough typical room-temperature values.
import numpy as np
from scipy.optimize import brentq

c11 = np.array([166.0, 129.0])       # Si, Ge
c12 = np.array([64.0, 48.0])
c44 = np.array([80.0, 67.0])
density = np.array([2330.0, 5320.0])  # kg/m^3
lattice = np.array([0.543, 0.566])    # nm
thickness = np.array([2.0, 2.0])      # nm
period = thickness.sum()
fraction = thickness / period
# Third-order constants: C111, C112, C123, C144, C166, C456
third = np.array([[-800., -450., -60., 10., -310., -60.],
                  [-710., -390., -20., -20., -290., -50.]])


def cubic_matrix(i):
    C = np.zeros((6, 6))
    C[:3, :3] = c12[i]
    C[range(3), range(3)] = c11[i]
    C[range(3, 6), range(3, 6)] = c44[i]
    return C


def harmonic(values, weights):
    return 1 / np.dot(weights, 1 / values)


def effective_matrix(f):
    C33 = harmonic(c11, f)
    ratio = f @ (c12 / c11)
    C = np.zeros((6, 6))
    C[0, 0] = C[1, 1] = f @ (c11 - c12**2 / c11) + C33 * ratio**2
    C[0, 1] = C[1, 0] = f @ (c12 - c12**2 / c11) + C33 * ratio**2
    C[0, 2] = C[2, 0] = C[1, 2] = C[2, 1] = C33 * ratio
    C[2, 2] = C33
    C[3, 3] = C[4, 4] = harmonic(c44, f)
    C[5, 5] = f @ c44
    return C


def minimized_cell(f):
    # Periodic bilinear finite elements in x,z; all three displacements free.
    # Only displacement continuity is imposed; energy is minimized.
    nx, width = 3, 1 / 3
    rows = [(0, .4*f[0]), (0, .6*f[0]), (1, .3*f[1]), (1, .7*f[1])]
    nz = len(rows)
    ndof = 3 * nx * nz
    K, load, mean = np.zeros((ndof, ndof)), np.zeros((ndof, 6)), np.zeros((6, 6))
    points = []
    gauss = [0.5 - 0.5/np.sqrt(3), 0.5 + 0.5/np.sqrt(3)]
    for iz, (kind, height) in enumerate(rows):
        C = cubic_matrix(kind)
        for ix in range(nx):
            nodes = [(iz + b) % nz * nx + (ix + a) % nx
                     for a, b in [(0, 0), (1, 0), (0, 1), (1, 1)]]
            for x in gauss:
                for z in gauss:
                    dx = np.array([z-1, 1-z, -z, z]) / width
                    dz = np.array([x-1, -x, 1-x, x]) / height
                    B = np.zeros((6, ndof))
                    for n, gx, gz in zip(nodes, dx, dz):
                        B[0, 3*n] += gx
                        B[2, 3*n+2] += gz
                        B[3, 3*n+1] += gz
                        B[4, 3*n] += gz
                        B[4, 3*n+2] += gx
                        B[5, 3*n+1] += gx
                    weight = width * height / 4
                    K += weight * B.T @ C @ B
                    load += weight * B.T @ C
                    mean += weight * C
                    points.append((kind, B))
    u = -np.linalg.pinv(K, rcond=1e-10) @ load
    fields = [(kind, np.eye(6) + B @ u) for kind, B in points]
    return mean + load.T @ u, fields


for f in [fraction, np.array([.3, .7]), np.array([.8, .2])]:
    numerical, fields = minimized_cell(f)
    formula = effective_matrix(f)
    assert np.allclose(numerical, formula, atol=1e-7)
    for kind, strain in fields:
        stress = cubic_matrix(kind) @ strain
        assert np.allclose(strain[[0, 1, 5]], np.eye(6)[[0, 1, 5]], atol=1e-8)
        assert np.allclose(stress[[2, 3, 4]], formula[[2, 3, 4]], atol=1e-7)

cell_C, cell_fields = minimized_cell(fraction)
C = effective_matrix(fraction)
splitting = (c44[0] - c44[1])**2 / (2 * c44.sum())
assert abs(cell_C[5, 5] - cell_C[3, 3] - splitting) < 1e-7
assert abs(cell_C[0, 0] - cell_C[0, 1] - fraction @ (c11-c12)) < 1e-7


# Waves along z, from exact layer transfer matrices for displacement and stress.
def wave_speed(moduli, wavelength_nm):
    q = 2*np.pi / (wavelength_nm*1e-9)
    impedance = np.sqrt(density * moduli * 1e9)
    speed = np.sqrt(moduli * 1e9 / density)

    def mismatch(omega):
        T = np.eye(2)
        for d, Z, v in zip(thickness*1e-9, impedance, speed):
            a = omega * d / v
            T = np.array([[np.cos(a), np.sin(a)/(omega*Z)],
                          [-omega*Z*np.sin(a), np.cos(a)]]) @ T
        return np.trace(T)/2 - np.cos(q*period*1e-9)
    guess = q * np.sqrt(moduli.mean()*1e9/density.mean())
    return brentq(mismatch, .5*guess, 1.5*guess, rtol=1e-13) / q


mean_density = fraction @ density
for moduli, constant in [(c11, C[2, 2]), (c44, C[3, 3])]:
    from_wave = wave_speed(moduli, 4000.0)**2 * mean_density / 1e9
    assert abs(from_wave/constant - 1) < 2e-5
v_long = np.sqrt(C[2, 2]*1e9/mean_density)
v_trans = np.sqrt(C[3, 3]*1e9/mean_density)
v_long_40 = wave_speed(c11, 40.0)
v_trans_40 = wave_speed(c44, 40.0)


# Coherency strain: p,t are in-plane and normal stretches of a layer.
def layer_stress(i, p, t):
    # Second Piola-Kirchhoff stresses S1,S3.
    a, b, d = third[i, :3]
    ep, et = (p*p-1)/2, (t*t-1)/2
    S1 = (c11[i]*ep + c12[i]*(ep+et) + a*ep**2/2
          + b*((ep**2+et**2)/2 + ep**2 + ep*et) + d*ep*et)
    S3 = c11[i]*et + 2*c12[i]*ep + a*et**2/2 + b*(ep**2+2*ep*et) + d*ep**2
    return S1, S3


def strained_layer(i, common_lattice):
    p = common_lattice / lattice[i]
    t = brentq(lambda s: layer_stress(i, p, s)[1], .92, 1.08)
    ep, et = (p*p-1)/2, (t*t-1)/2
    C111, C112, _, C144, C166, _ = third[i]
    K33 = t**3/p**2 * (c11[i] + C111*et + 2*C112*ep)
    K44 = t * (c44[i] + C144*ep + C166*(ep+et))
    K66 = p**2/t * (c44[i] + C144*et + 2*C166*ep)
    return np.array([p, t, layer_stress(i, p, t)[0]/t, K33, K44, K66])


def energy(i, F):
    E = (F.T @ F - np.eye(3))/2
    e = np.array([E[0, 0], E[1, 1], E[2, 2], 2*E[1, 2], 2*E[0, 2], 2*E[0, 1]])
    a, b, d, g, h, k = third[i]
    n, s = e[:3], e[3:]
    cubic = a*np.sum(n**3)/6 + b*np.sum(n**2*(n.sum()-n))/2 + d*np.prod(n)
    cubic += g*np.sum(n*s**2)/2 + h*np.sum((n.sum()-n)*s**2)/2 + k*np.prod(s)
    return e @ cubic_matrix(i) @ e / 2 + cubic


common = brentq(lambda a: sum(fraction[i]*strained_layer(i, a)[2]
                              for i in range(2)), *lattice)
layers = np.array([strained_layer(i, common) for i in range(2)])
for i, (p, t, s1, K33, K44, K66) in enumerate(layers):
    F0 = np.diag([p, p, t])
    step = 1e-3

    def density_energy(row, column, amount):
        G = np.eye(3)
        G[row, column] += amount
        return energy(i, G @ F0) / (p*p*t)
    for row, column, expected in [(2, 2, K33), (1, 2, K44), (1, 0, K66+s1)]:
        curvature = (density_energy(row, column, step)
                     + density_energy(row, column, -step)
                     - 2*density_energy(row, column, 0)) / step**2
        assert abs(curvature-expected) < .01  # finite-difference truncation
    for axis, expected in [(0, s1), (2, 0.0)]:
        slope = (density_energy(axis, axis, step)
                 - density_energy(axis, axis, -step)) / (2*step)
        assert abs(slope-expected) < .01      # finite-difference truncation
strained_C33 = harmonic(layers[:, 3], fraction)
strained_C44 = harmonic(layers[:, 4], fraction)
strained_C66 = fraction @ (layers[:, 5] + layers[:, 2])

# Two mixed atomic planes at each of two interfaces, half from each material.
mixed_width = common / 2
mixed_fraction = 2*mixed_width/period
weights = np.array([fraction[0]-mixed_fraction/2,
                    fraction[1]-mixed_fraction/2, mixed_fraction])
mixed_C33 = harmonic(np.append(c11, c11.mean()), weights)
mixed_C44 = harmonic(np.append(c44, c44.mean()), weights)
temperature_slope = -1e-4  # rough relative stiffness change per kelvin
temperature_rise = 100.0

for i, name in enumerate(["Si", "Ge"]):
    print(f"{name} rough c11, c12, c44: {c11[i]:.0f}, {c12[i]:.0f}, {c44[i]:.0f} GPa")
    print(f"{name} thickness: {thickness[i]:.1f} nm; fraction: {fraction[i]:.2f}")
    print(f"{name} rough density: {density[i]:.0f} kg/m^3; lattice: {lattice[i]:.3f} nm")
    print(f"{name} rough C111,C112,C123,C144,C166,C456 (GPa):", third[i].astype(int))
print(f"mean c12/c11: {fraction @ (c12/c11):.5f} (dimensionless)")
for label, a, b in [("C11", 0, 0), ("C12", 0, 1), ("C13", 0, 2),
                    ("C33", 2, 2), ("C44", 3, 3), ("C66", 5, 5)]:
    print(f"effective {label}: {C[a,b]:.3f} GPa; energy minimum: {cell_C[a,b]:.3f} GPa")
print(f"arithmetic mean of c11 (wrong for C33): {fraction @ c11:.3f} GPa")
print(f"harmonic mean of c44 (wrong for C66): {harmonic(c44, fraction):.3f} GPa")
print(f"C66-C44: {splitting:.3f} GPa; relative to C44: {100*splitting/C[3,3]:.3f} %")
load_strain = 1e-3
print(f"applied mean strain in each load case: {100*load_strain:.1f} %")
print(f"common s3: {1000*C[2,2]*load_strain:.2f} MPa; "
      f"common s4: {1000*C[3,3]*load_strain:.2f} MPa")
for i, name in enumerate(["Si", "Ge"]):
    local = next(strain for kind, strain in cell_fields if kind == i)
    print(f"{name} e3: {100*load_strain*local[2,2]:.5f} %; "
          f"e4: {100*load_strain*local[3,3]:.5f} %; "
          f"s6: {1000*load_strain*c44[i]*local[5,5]:.1f} MPa")
print(f"mean density: {mean_density:.0f} kg/m^3")
print(f"long-wave speeds, longitudinal/transverse: {v_long:.1f}/{v_trans:.1f} m/s")
print(f"40 nm wave speeds, longitudinal/transverse: {v_long_40:.1f}/{v_trans_40:.1f} m/s")
print(f"40 nm speed shifts: {100*(v_long_40/v_long-1):.3f}/"
      f"{100*(v_trans_40/v_trans-1):.3f} %")
print(f"strain-balanced common lattice parameter: {common:.5f} nm")
for i, name in enumerate(["Si", "Ge"]):
    p, t, s1, K33, K44, K66 = layers[i]
    print(f"{name} coherency strain in-plane/normal: {100*(p-1):.3f}/{100*(t-1):.3f} %")
    print(f"{name} coherency stress s1: {s1:.3f} GPa")
    print(f"{name} strained K33, K44, K66: {K33:.2f}, {K44:.2f}, {K66:.2f} GPa")
for label, value, bulk in [("C33", strained_C33, C[2, 2]),
                           ("C44", strained_C44, C[3, 3]),
                           ("C66", strained_C66, C[5, 5])]:
    print(f"strained estimate {label}: {value:.2f} GPa; shift: {value-bulk:+.2f} GPa")
print(f"strained estimate C66-C44: {strained_C66-strained_C44:+.2f} GPa")
print(f"mixed width per interface: {mixed_width:.3f} nm")
print(f"mixing shifts C33/C44: {mixed_C33-C[2,2]:+.3f}/{mixed_C44-C[3,3]:+.3f} GPa")
print(f"rough stiffness temperature slope: {temperature_slope:.1e} per K")
print(f"shifts C33/C44 for {temperature_rise:.0f} K rise: "
      f"{C[2,2]*temperature_slope*temperature_rise:+.2f}/"
      f"{C[3,3]*temperature_slope*temperature_rise:+.2f} GPa")
print("tests ok")
```

Running it gives:

```
Si rough c11, c12, c44: 166, 64, 80 GPa
Si thickness: 2.0 nm; fraction: 0.50
Si rough density: 2330 kg/m^3; lattice: 0.543 nm
Si rough C111,C112,C123,C144,C166,C456 (GPa): [-800 -450  -60   10 -310  -60]
Ge rough c11, c12, c44: 129, 48, 67 GPa
Ge thickness: 2.0 nm; fraction: 0.50
Ge rough density: 5320 kg/m^3; lattice: 0.566 nm
Ge rough C111,C112,C123,C144,C166,C456 (GPa): [-710 -390  -20  -20 -290  -50]
mean c12/c11: 0.37882 (dimensionless)
effective C11: 147.066 GPa; energy minimum: 147.066 GPa
effective C12: 55.566 GPa; energy minimum: 55.566 GPa
effective C13: 54.997 GPa; energy minimum: 54.997 GPa
effective C33: 145.180 GPa; energy minimum: 145.180 GPa
effective C44: 72.925 GPa; energy minimum: 72.925 GPa
effective C66: 73.500 GPa; energy minimum: 73.500 GPa
arithmetic mean of c11 (wrong for C33): 147.500 GPa
harmonic mean of c44 (wrong for C66): 72.925 GPa
C66-C44: 0.575 GPa; relative to C44: 0.788 %
applied mean strain in each load case: 0.1 %
common s3: 145.18 MPa; common s4: 72.93 MPa
Si e3: 0.08746 %; e4: 0.09116 %; s6: 80.0 MPa
Ge e3: 0.11254 %; e4: 0.10884 %; s6: 67.0 MPa
mean density: 3825 kg/m^3
long-wave speeds, longitudinal/transverse: 6160.8/4366.4 m/s
40 nm wave speeds, longitudinal/transverse: 6158.9/4364.7 m/s
40 nm speed shifts: -0.030/-0.039 %
strain-balanced common lattice parameter: 0.55369 nm
Si coherency strain in-plane/normal: 1.968/-1.531 %
Si coherency stress s1: 3.327 GPa
Si strained K33, K44, K66: 147.17, 77.54, 71.30 GPa
Ge coherency strain in-plane/normal: -2.176/1.598 %
Ge coherency stress s1: -3.327 GPa
Ge strained K33, K44, K66: 147.23, 70.10, 74.56 GPa
strained estimate C33: 147.20 GPa; shift: +2.02 GPa
strained estimate C44: 73.64 GPa; shift: +0.71 GPa
strained estimate C66: 72.93 GPa; shift: -0.57 GPa
strained estimate C66-C44: -0.70 GPa
mixed width per interface: 0.277 nm
mixing shifts C33/C44: +0.317/+0.079 GPa
rough stiffness temperature slope: -1.0e-04 per K
shifts C33/C44 for 100 K rise: -1.45/-0.73 GPa
tests ok
```
